# Coverage by randomly placed circular islands that nucleate together

**Q.** A film starts as separate islands on a bare substrate. If every island is a disc whose radius grows at a constant speed, why not add up the disc areas and call the sum the coverage?

**A.** Take a flat substrate with \(N\) nuclei per unit area, all formed at \(t=0\), and let each island edge advance at speed \(v\). The substrate is inert: film appears on it only by the advance of island edges. Before any contact, an island has radius \(r=vt\) and footprint \(\pi r^2\), and the sum of footprints per unit area is

\[
X(t)=N\pi r^2=\pi N v^2t^2 .
\]

This is the extended coverage. It grows without limit, whereas the covered fraction \(\theta\) cannot exceed one. The sum fails once discs overlap, because ground lying under two discs is counted twice.

**Q.** Real islands do not overlap. They meet and stop along a boundary. Why should overlapping discs describe them?

**A.** What matters is the set of covered points, and that set is the same in both pictures. Let \(x\) be a substrate point, \(i\) its nearest nucleus, and \(y\) any point on the straight segment from \(i\) to \(x\). For any other nucleus \(j\), the triangle inequality gives

\[
|y-j|\ \ge\ |x-j|-|x-y|\ \ge\ |x-i|-|x-y|\ =\ |y-i| .
\]

The second step holds because \(i\) is the nearest nucleus to \(x\), and the last because \(y\) lies on the segment. No other island reaches \(y\) before island \(i\) does, so growth along the segment is never blocked, and \(x\) is covered at time \(|x-i|/v\). It cannot be covered earlier, since no edge moves faster than \(v\). Therefore

\[
x \text{ is free at time } t\quad\Longleftrightarrow\quad \text{no nucleus lies within } r=vt \text{ of } x .
\]

The argument needs equal speeds. A fast island behind a slow one could be blocked.

**Q.** That turns a growth problem into a question about empty discs. How likely is an empty disc?

**A.** This is where random placement enters. Put \(n\) nuclei independently and uniformly on an area \(A\), with opposite edges joined so that there is no border, and keep \(r\) below half the side so that a disc does not meet itself. One nucleus misses the disc around \(x\) with probability \(1-\pi r^2/A\). The nuclei are independent, so the probabilities multiply:

\[
P_n(\text{free})=\left(1-\frac{\pi r^2}{A}\right)^{n}.
\]

Now enlarge the area at fixed density, \(n=NA\). With \(\ln(1-u)=-u-u^2/2-\dots\),

\[
\ln P_n = NA\left(-\frac{\pi r^2}{A}-\frac{(\pi r^2)^2}{2A^2}-\dots\right)
=-N\pi r^2-\frac{N(\pi r^2)^2}{2A}-\dots\ \longrightarrow\ -N\pi r^2 .
\]

**Q.** Does the distinction between the power and the exponential ever matter?

**A.** It does for few nuclei. With five nuclei and discs that each occupy 0.15 of the area, the power gives \(0.85^5=0.4437\) and the exponential gives \(e^{-0.75}=0.4724\). A simulation of this case gave 0.4432, in agreement with the power.

**Q.** On a real substrate nobody fixes the number of nuclei in a given area. It fluctuates.

**A.** Then the natural model is a Poisson pattern, in which the number in an area \(A\) has mean \(NA\) and probability \(e^{-NA}(NA)^n/n!\). Averaging the previous result over \(n\) gives

\[
P(\text{free})=e^{-NA}\sum_{n=0}^{\infty}\frac{(NA)^n}{n!}\left(1-\frac{\pi r^2}{A}\right)^n
=e^{-NA}\,e^{NA-N\pi r^2}=e^{-N\pi r^2}.
\]

The sum is the series of an exponential, and \(A\) drops out without any limit being taken.

**Q.** This is a probability for one point. I asked about the covered fraction of a film.

**A.** The free area is the integral, over the substrate, of an indicator that equals 1 at free points and 0 elsewhere. The mean of an integral is the integral of the mean, and the mean indicator is \(P(\text{free})\), the same at every point. The expected free fraction is therefore \(P(\text{free})\), and the expected coverage is

\[
\boxed{\;\theta(t)=1-e^{-X(t)}=1-\exp\!\left(-\pi N v^2t^2\right)\;}
\]

Correlations between neighbouring points do not affect this mean. They affect the scatter about it.

**Q.** Does it reduce to the plain sum of areas when the islands are small?

**A.** Expanding the exponential gives

\[
\theta = X-\frac{X^2}{2}+\frac{X^3}{6}-\dots
\]

The first term is the plain sum. The second is the leading correction for double counting: a given point lies under \(X\) discs on average, and the mean number of pairs of discs above it is \(X^2/2\) for a Poisson count. At late times the expected free fraction \(e^{-X}\) becomes small but stays positive at any finite time. A finite sample does close, at a random time set by its largest empty circle, and that time tends to grow with the size of the sample, so "complete coverage" needs a stated threshold.

**Q.** I have seen such laws obtained by writing \(d\theta=(1-\theta)\,dX\), on the grounds that only the free part of new area counts. That looks like a guess.

**A.** For this pattern it can be derived from the moving edge. An island has full circumference \(2\pi r\). A point on that circle is a real, free edge if no other nucleus lies within \(r\) of it. In a Poisson pattern the presence of one nucleus does not alter the distribution of the others, so this probability is again \(e^{-X}\). The free edge length per unit area is

\[
\ell = N\,2\pi r\,e^{-N\pi r^2}.
\]

A free edge of length \(\ell\) moving at speed \(v\) covers area at the rate \(v\ell\). Since \(dX/dt=2\pi N v^2 t=v\,(2\pi N r)\),

\[
\frac{d\theta}{dt}=v\ell=e^{-X}\frac{dX}{dt}=(1-\theta)\frac{dX}{dt}.
\]

The factor \(1-\theta\) thus rests on random placement. Nuclei that keep their distance from one another do not obey it in general.

**Q.** When does the film spread fastest?

**A.** Define \(\tau=1/(v\sqrt{\pi N})\), so that \(X=t^2/\tau^2\). Then

\[
\frac{d\theta}{dt}=\frac{2t}{\tau^2}e^{-t^2/\tau^2},\qquad
\frac{d^2\theta}{dt^2}=\frac{2}{\tau^2}\left(1-\frac{2t^2}{\tau^2}\right)e^{-t^2/\tau^2}.
\]

The second derivative changes from positive to negative at \(t=\tau/\sqrt2\), where \(X=1/2\) and \(\theta=1-e^{-1/2}\approx0.39\). Before this time the growing circumferences win; after it, the loss of free edge by contact wins. The time to reach a chosen coverage follows by taking the logarithm of \(1-\theta=e^{-t^2/\tau^2}\):

\[
t(\theta)=\tau\sqrt{-\ln(1-\theta)} .
\]

**Q.** Give me numbers for a film someone might grow.

**A.** Take TiO2 islands grown from titanium tetraisopropoxide vapour, with rough values \(N=10^{11}\ \text{cm}^{-2}=10^{-3}\ \text{nm}^{-2}\) and \(v=0.1\) nm/s. Then

\[
\tau=\frac{1}{0.1\sqrt{\pi\times10^{-3}}}\ \text{s}=178.4\ \text{s},\qquad
t_{50}=178.4\sqrt{\ln 2}\ \text{s}=148.5\ \text{s},
\]

which is about 2.5 min. The spreading rate peaks earlier, at 126 s, with 0.0048 of the substrate covered per second. Coverage of 90% takes 271 s and 99% takes 383 s, or 6.4 min. Going from 50% to 99% thus takes longer than covering the first 50%.

At \(t_{50}\) the radius is 14.85 nm, and at 99% it is 38 nm. If the islands also grow upwards at \(v\), the film is already 38 nm high above its nuclei when 1% of the substrate is still bare.

**Q.** Has the overlap been checked against actual patterns of islands?

**A.** Yes, with 600 random patterns in a periodic cell of side 300 nm, which holds 90 nuclei on average. At 50 s, \(X=0.0785\), and the formula gives 0.0755 against a simulated 0.0759. At 200 s, \(X=1.2566\) already exceeds one, while the formula gives 0.7154 and the simulation 0.7163. The simulated values lie slightly high at several times, but all times use the same patterns, so these deviations are not independent. The free edge length at \(t_{50}\) is 0.04666 nm⁻¹ from the formula and 0.04669 nm⁻¹ from the simulation.

**Q.** I will measure one image, not an average over 600 patterns. How far may it stray?

**A.** Two points a distance \(d\) apart are both free if the union of their two discs is empty. The union has area \(2\pi r^2-\omega(d)\), where the common lens, for \(d<2r\), is

\[
\omega(d)=2r^2\arccos\frac{d}{2r}-\frac d2\sqrt{4r^2-d^2},
\]

and \(\omega=0\) beyond. The covariance of the two free indicators is the joint probability minus the product of the single ones:

\[
C(d)=e^{-N[2\pi r^2-\omega(d)]}-e^{-2\pi N r^2}.
\]

The variance of an area average is the average of \(C\) over all pairs of points. In a periodic cell of side \(L>4r\), every point sees the same surroundings, so one of the two area integrals cancels a factor \(L^2\):

\[
\operatorname{Var}\theta=\frac{1}{L^4}\iint C\,d^2x\,d^2x'=\frac{1}{L^2}\int_0^{2r}C(d)\,2\pi d\,\mathrm dd .
\]

At \(t_{50}\) and \(L=300\) nm, the standard deviation is 0.040 from this formula and 0.041 from the simulation. For an ordinary image the borders alter the result slightly, and the formula serves as an estimate when \(L\gg r\). A 1 µm image then has a standard deviation of about 0.012 in coverage. The scatter falls as \(1/L\), which is why a large film shows the mean.

**Q.** Nuclei do not all appear in the same instant. Does the exponential survive?

**A.** It does if attempts at nucleation are random in place and independent in time. Let \(N\) attempts per unit area be spread uniformly over a duration \(T\). An attempt at time \(s\) covers \(x\) by time \(t\) if it falls within \(v(t-s)\) of \(x\). The number of such attempts is Poisson distributed, and its mean, for \(t\ge T\), is

\[
X=\frac{N}{T}\int_0^T\pi v^2(t-s)^2\,ds=\pi N v^2\,\frac{t^3-(t-T)^3}{3T}.
\]

The free fraction is still \(e^{-X}\), provided that growth is not blocked. The earlier argument carries over with arrival times in place of distances. Let attempt \(i\), made at time \(s_i\), have the earliest arrival time \(s_i+|x-i|/v\) at \(x\), and let \(y\) lie on the segment from \(i\) to \(x\). For any other attempt \(j\),

\[
s_j+\frac{|y-j|}{v}\ \ge\ s_j+\frac{|x-j|-|x-y|}{v}\ \ge\ s_i+\frac{|x-i|-|x-y|}{v}\ =\ s_i+\frac{|y-i|}{v},
\]

so no other island reaches \(y\) before island \(i\) does.

**Q.** Some of those attempts fall on ground that is already covered. They make no island, yet you count them.

**A.** They change nothing. Suppose an attempt falls at \(y\), which island \(j\) has already reached. Any point \(x\) satisfies \(|x-j|\le|x-y|+|y-j|\), so island \(j\) reaches \(x\) no later than the fictitious island from \(y\) would. The union of discs is the same with or without it. The condition is that \(N\) counts attempts, not the islands seen afterwards.

If nucleation instead continues at a constant rate \(J\) per area and time, the upper limit of the integral is \(t\), and

\[
X=J\int_0^t\pi v^2(t-s)^2\,ds=\frac{\pi}{3}Jv^2t^3 .
\]

A plot of \(\ln[-\ln(1-\theta)]\) against \(\ln t\) therefore has slope 2 for simultaneous nucleation and slope 3 for continuous nucleation. In the first case its intercept is \(\ln(\pi N v^2)\): coverage against time yields the product \(Nv^2\), and a separate count of islands is needed to obtain \(v\). Both slopes assume constant speed and a known time origin, and the intercept is sensitive to small departures. For the TiO2 values and a fit over \(0.1<\theta<0.9\), a 1 nm seed gives slope 1.8 and overestimates \(Nv^2\) by a factor near 3, while nucleation spread over 30 s gives slope 2.2 and underestimates it by a factor near 4. A slope of 2 also arises from continuous nucleation with \(r\propto\sqrt t\), so the slope alone does not identify the mechanism.

**Q.** How much do these idealizations cost in the TiO2 example?

**A.** Hold the time at 148.5 s, where the ideal coverage is 0.50, and change one assumption at a time.

- Nucleation spread over 30 s lowers the coverage to 0.43. The mean of \((t-s)^2\) is \((t-T/2)^2+T^2/12\), so the main effect is a delay of 15 s.
- A seed radius \(r_0=1\) nm replaces \(vt\) by \(r_0+vt\). This is a head start of 10 s and raises the coverage to 0.55.
- A minimum spacing of 10 nm between nuclei, at the same density, gives about 0.54 in simulation. With nuclei placed one after another and too-close trials rejected, 100 patterns give 0.546 ± 0.001 (standard error of the mean) and a larger sample gives 0.544. An equilibrium pattern with the same minimum spacing gives 0.542. The extended coverage is unchanged, so the higher value means that less area is counted repeatedly. Fixing the number of nuclei at 90 per cell matters little: without a minimum spacing it raises the coverage by only 0.001.
- If all local edge speeds lie between \(0.9v\) and \(1.1v\), the coverage lies between 0.43 and 0.57. A front that is nowhere slower than another, from the same nuclei, covers at least the same ground.

**Q.** And temperature? Surface reactions are sensitive to it.

**A.** Suppose the edge speed follows an Arrhenius law with a rough activation energy of 0.8 eV. Between 550 K and 555 K the speed rises by the factor

\[
\exp\!\left[\frac{0.8\ \text{eV}}{k_{\mathrm B}}\left(\frac1{550\ \text{K}}-\frac1{555\ \text{K}}\right)\right]=1.16 ,
\]

and the coverage at 148.5 s becomes 0.61. Of the changes considered here this is the largest, and it lies outside the ±10% speed band. It depends on the assumed energy: 1.4 eV would give 0.69.

**Q.** You have assumed constant speed throughout. Why should an edge not starve as the film grows?

**A.** Compare supply with demand. Kinetic theory gives the arrival rate \(P/\sqrt{2\pi m k_{\mathrm B}T_{\mathrm g}}\) for molecules of mass \(m\) at pressure \(P\) and gas temperature \(T_{\mathrm g}\). At 1 mTorr and 550 K this is 888 nm⁻² s⁻¹. TiO2 of density 3.9 g/cm³ contains 29.4 formula units per nm³, so an edge face moving at 0.1 nm/s needs 2.94 units per nm² per second. Each precursor molecule brings one titanium atom, and the required reaction probability is

\[
\frac{2.94}{888}\approx0.0033 .
\]

Most arriving molecules need not react. This is consistent with a speed set by the surface reaction, and hence constant at fixed temperature and pressure. It does not prove it: the estimate assumes direct supply from the gas to an open edge, and it says nothing about depletion along a reactor or in narrow gaps between islands. The probability 0.0033 is also far above \(\exp(-0.8\ \text{eV}/k_{\mathrm B}T)\approx5\times10^{-8}\) at 550 K, so the 0.8 eV cannot be a barrier crossed on direct impact. The two inputs fit together only if molecules first adsorb and then react, and the supply of adsorbed molecules to the edge is not modelled here.

**Q.** How close is all this to a real TiO2 film?

**A.** The input values are rough. The nucleus density, for one, depends on how the substrate was prepared. Since \(t_{50}\propto N^{-1/2}\) at fixed \(v\), a hundredfold lower density makes it ten times longer. Real crystallites may have facets, nucleate over a period and influence where their neighbours form. The effect of facets was not computed here. The changes that were computed, including the one in temperature, each move the coverage at the ideal half-coverage time by roughly 0.04 to 0.11, for the sizes assumed above. The formula is therefore a first estimate for nearly round islands, when nuclei are placed nearly at random, nucleation is short compared with \(\tau\), seeds are small compared with the island spacing, and temperature is well controlled. The full set of values is in the numerical output.

## Values computed for the example and the checks

```
Nucleus density N: 1.0e+11 cm^-2 = 1.0e-03 nm^-2
Edge speed v: 0.10 nm/s
Time constant tau: 178.4 s
Time (s), extended coverage, theta formula, theta simulated:
  50  0.0785  0.0755  0.0759
  100  0.3142  0.2696  0.2706
  150  0.7069  0.5068  0.5079
  200  1.2566  0.7154  0.7163
  300  2.8274  0.9408  0.9409
  400  5.0265  0.9934  0.9934
Patterns simulated: 600, cell side: 300 nm
Time to 50% coverage: 148.5 s = 2.48 min
Time to 90% coverage: 270.7 s
Time to 99% coverage: 382.9 s = 6.38 min
Island radius at 50%: 14.85 nm, at 99%: 38.29 nm
Fastest growth at: 126.2 s, theta 0.3935
Largest rate dtheta/dt: 0.00481 s^-1
Free edge at 50%, formula: 0.04666 nm^-1
Free edge at 50%, simulated: 0.04669 nm^-1
Five nuclei, disc area fraction each: 0.15
  free fraction simulated: 0.4432
  finite-number formula: 0.4437
  exponential: 0.4724
Scatter of theta at 50%, 300 nm cell, formula: 0.0397
  simulated: 0.0411
  estimate for a 1000 nm window: 0.0119
Neglected effects, theta at the ideal 50% time:
  seed radius 1.0 nm: 0.5460
  nucleation over 30 s, formula: 0.4303, simulated: 0.4285
  minimum spacing 10 nm, simulated: 0.5459 +- 0.0011
  speed 10% low: 0.4296, 10% high: 0.5677
  5 K too hot: 0.6092
Temperature: 550 K
Activation energy of edge speed: 0.80 eV
Speed ratio for the temperature error: 1.1642
Precursor pressure: 1.0 mTorr
TiO2 mass density: 3.9 g/cm^3
Molar masses, TiO2: 79.87 g/mol, precursor: 284.22 g/mol
Precursor arrival rate: 888.5 nm^-2 s^-1
TiO2 units per volume: 29.41 nm^-3
TiO2 units needed by the edge: 2.941 nm^-2 s^-1
Reaction probability needed: 0.00331
```
